# Lindhard's Axial Channeling Angle from Continuum String Repulsion: a numerical check

```python
"""Axial channeling: the string angle psi1 = sqrt(2 Z1 Z2 e^2/(E d)).

Result under test: the static-row critical angle is F(kappa)*psi1, where
kappa = psi1*d/a, d = atom spacing, a = screening length, E = ion energy.
F is of order one for moderately small kappa. At large kappa the standard
potential below gives F ~ kappa^(-1/2); this law depends on its long-range tail.
Scaled variables: x = r/a (distance from row), phi = psi*d/a (slope).
Scaled string potential: u(x) = U*d/(Z1 Z2 e^2) = ln(1 + 3/x^2).
Conserved in the continuum: f^2 = (psi/psi1)^2 + u/2.
Energies are in eV and lengths in nm unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import k0, k1

# Physical inputs
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
bohr = const.physical_constants["Bohr radius"][0] * 1e9  # nm
Z1, Z2 = 1, 79
lattice = 0.408
d = lattice / np.sqrt(2)
a = (9 * np.pi**2 / 128) ** (1 / 3) * bohr / Z2 ** (1 / 3)
A = Z1 * Z2 * e2
E_high, E_low = 2.0e6, 2.0e4
E_limit = 2 * A * d / a**2


def psi1(E):
    return np.sqrt(2 * A / (E * d))


def kappa_of(E):
    return psi1(E) * d / a


def u_std(x):
    return np.log1p(3 / x**2)


def force_std(x):
    return 6 / (x * (x**2 + 3))


MOL = ((0.35, 0.3), (0.55, 1.2), (0.10, 6.0))


def u_mol(x):
    return 2 * sum(c * k0(b * x) for c, b in MOL)


def force_mol(x):
    return 2 * sum(c * b * k1(b * x) for c, b in MOL)


# String potentials and impulses from direct integration over the pair law
for x in (0.3, 1.0, 4.0):
    pair = lambda z: 1 / np.hypot(x, z) - 1 / np.sqrt(x*x + z*z + 3)
    direct = 2 * (quad(pair, 0, 5)[0] + quad(pair, 5, np.inf)[0])
    assert abs(direct / u_std(x) - 1) < 1e-6
    push = lambda z: x * ((x*x + z*z)**-1.5 - (x*x + z*z + 3)**-1.5)
    direct = 2 * (quad(push, 0, 5)[0] + quad(push, 5, np.inf)[0])
    assert abs(direct / force_std(x) - 1) < 1e-6
    pair_m = lambda z: sum(c * np.exp(-b * np.hypot(x, z))
                           for c, b in MOL) / np.hypot(x, z)
    direct = 2 * (quad(pair_m, 0, 5)[0] + quad(pair_m, 5, np.inf)[0])
    assert abs(direct / u_mol(x) - 1) < 1e-6
    step = 1e-4
    slope = (u_mol(x + step) - u_mol(x - step)) / (2 * step)
    assert abs(-slope / force_mol(x) - 1) < 1e-5


def critical_factor(kappa, u=u_std, force=force_std):
    """Smallest exit angle / psi1 for emission from a site of a static row."""
    start = np.geomspace(0.2, 5, 500) * kappa / np.sqrt(1 + kappa)
    x, phi = np.zeros_like(start), start.copy()
    while x.min() < 40 * (1 + np.sqrt(kappa)):
        x = x + phi
        phi = phi + kappa**2 / 4 * force(x)
    f = np.sqrt((phi / kappa)**2 + u(x + phi / 2) / 2)
    best = np.argmin(f)
    assert 0 < best < len(f) - 1
    return f[best], start[best]


def some_ion_crosses(f, kappa):
    """Incoming ions of all phases: does any pass through the row?"""
    x0 = 40.0
    slope = kappa * np.sqrt(f**2 - u_std(x0) / 2)
    x = x0 + slope * np.linspace(0, 1, 4000, endpoint=False)
    phi = -slope * np.ones_like(x)
    while True:
        phi = phi + kappa**2 / 4 * force_std(x)
        x = x + phi
        if np.any(x <= 0):
            return True
        if np.all(phi >= 0):
            return False


kap = kappa_of(E_high)
F_high, launch_high = critical_factor(kap)
low, high = 0.5, 4.0
assert not some_ion_crosses(low, kap) and some_ion_crosses(high, kap)
for _ in range(25):
    middle = (low + high) / 2
    if some_ion_crosses(middle, kap):
        high = middle
    else:
        low = middle
F_incoming = (low + high) / 2
assert abs(F_incoming / F_high - 1) < 0.005

# Limits of the critical factor
F_001, F_01 = critical_factor(0.01)[0], critical_factor(0.1)[0]
log_rise = F_001**2 - F_01**2
assert abs(log_rise - np.log(10)) < 0.03
log_constant = F_001**2 - np.log(np.sqrt(3) / 0.01)
large_1 = critical_factor(1000.0)[0] * np.sqrt(1000)
large_2 = critical_factor(4000.0)[0] * np.sqrt(4000)
assert abs(large_1 / large_2 - 1) < 0.01
ratios = (0.01, 0.1, 1.0, 10.0, 100.0)
table = [critical_factor(r**-0.5)[0] for r in ratios]
assert all(1.3 < value < 2.3 for value in table[2:])


def newton(E, state, atoms, periods, samples=None):
    """Full planar motion among discrete atoms; unit speed, mass 2E."""
    z_atoms = atoms * d

    def rhs(t, s):
        dz, x = s[0] - z_atoms, s[1]
        R2 = dz * dz + x * x
        g = A / (2 * E) * (R2**-1.5 - (R2 + 3 * a * a)**-1.5)
        return [s[2], s[3], np.dot(g, dz), x * g.sum()]

    end = periods * d
    times = None if samples is None else np.linspace(0, end, samples)
    sol = solve_ivp(rhs, (0, end), state, method="DOP853", rtol=1e-8,
                    atol=1e-10, max_step=d / 6, t_eval=times)
    assert sol.success
    return sol.y


# Specular reflection: conservation and turning point in the discrete row
theta = 0.5 * psi1(E_high)
path = newton(E_high, [0.5 * d, 15 * a, np.sqrt(1 - theta**2), -theta],
              np.arange(-10, 130), 110.0, 8000)
f2_in = 0.25 + u_std(15.0) / 2
f2_out = (path[3, -1] / psi1(E_high))**2 + u_std(path[1, -1] / a) / 2
assert path[3, -1] > 0 and abs(f2_out / f2_in - 1) < 0.01
rmin_newton = path[1].min()
rmin_formula = a * np.sqrt(3 / np.expm1(2 * f2_in))
assert abs(rmin_newton / rmin_formula - 1) < 0.01


def newton_factor(E, launch):
    """Critical factor from full motion, emission from a lattice site."""
    atoms = np.concatenate([np.arange(-10, 0), np.arange(1, 46)])
    values = []
    for scale in np.linspace(0.75, 1.25, 9):
        s = scale * launch * a / d
        end = newton(E, [0, 0, np.sqrt(1 - s*s), s], atoms, 30.5)[:, -1]
        values.append(np.sqrt((end[3] / psi1(E))**2
                              + u_std(end[1] / a) / 2))
    return min(values)


F_newton = newton_factor(E_high, launch_high)
assert abs(F_newton / F_high - 1) < 0.03
F_low, launch_low = critical_factor(kappa_of(E_low))
F_low_newton = newton_factor(E_low, launch_low)
assert abs(F_low_newton / F_low - 1) < 0.15

# Radius at which the continuum coefficient is exactly one
r_unit = a * brentq(lambda x: u_std(x) / 2 - 1, 0.01, 10)
assert abs(r_unit / a - np.sqrt(3 / (np.e**2 - 1))) < 1e-9

# Thermal displacement: Debye spectrum, one Cartesian direction
T, T_debye = 300.0, 170.0
M_au = 196.97 * const.atomic_mass
w_debye = const.k * T_debye / const.hbar
mode = lambda s: 3 * s / np.tanh(s * T_debye / (2 * T))
u_square = const.hbar / (2 * M_au * w_debye) * quad(mode, 0, 1)[0]
classical = 3 * const.k * T / (M_au * w_debye**2)
assert abs(u_square / classical - 1 - (T_debye / T)**2 / 36) < 1e-3
u1 = np.sqrt(u_square) * 1e9
sigma = u1 / a
f_thermal = np.sqrt(np.log1p(3 / (2 * sigma**2 * np.log(2))) / 2)

# Monte Carlo emission from displaced sites past displaced atoms
rng = np.random.default_rng(7)
N, disc = 200000, 4.0
pos = sigma * rng.standard_normal((2, N))
radius = disc * kap * np.sqrt(rng.random(N))
azimuth = 2 * np.pi * rng.random(N)
slope = radius * np.array([np.cos(azimuth), np.sin(azimuth)])
for _ in range(150):
    pos += slope
    rel = pos - sigma * rng.standard_normal((2, N))
    r2 = rel[0]**2 + rel[1]**2
    slope += kap**2 / 4 * 6 / (r2 * (r2 + 3)) * rel
f_exit = np.sqrt((slope**2).sum(axis=0) / kap**2
                 + u_std(np.sqrt((pos**2).sum(axis=0))) / 2)
edges = np.linspace(0, 3, 31)
counts = np.histogram(f_exit, edges)[0]
chi = counts * disc**2 / (N * np.diff(edges**2))
centers = (edges[1:] + edges[:-1]) / 2
i = int(np.argmax(chi >= 0.5))
assert i > 0
f_mc = centers[i-1] + 0.1 * (0.5 - chi[i-1]) / (chi[i] - chi[i-1])
chi_far = counts[25:].sum() * disc**2 / (N * (3.0**2 - 2.5**2))
assert abs(chi_far - 1) < 0.12
assert f_mc < F_high and abs(f_mc / f_thermal - 1) < 0.30

# Sizes of other neglected effects at the high energy
F_mol = critical_factor(kap, u_mol, force_mol)[0]
r_cell = np.sqrt(lattice**3 / (4 * d) / np.pi)
E_perp = E_high * psi1(E_high)**2
neighbor = A / d * u_std(r_cell / a)
mp = const.m_p * const.c**2 / const.e
me = const.m_e * const.c**2 / const.e
pv_ratio = (E_high + 2 * mp) / (2 * (E_high + mp))
relativity = pv_ratio**-0.5 - 1
kick = kap**2 / 4 * force_std(launch_high) * a / d
recoil = E_high * const.m_p / M_au * kick**2
coulomb = quad(lambda s: (1 + s*s)**-1.5, -np.inf, np.inf)[0]
assert abs(coulomb - 2) < 1e-8       # free-electron impulse 2 e^2/(b v)
n_e = 11 * 4 / lattice**3
hbar_c = const.hbar * const.c / const.e * 1e9
plasmon = np.sqrt(4 * np.pi * n_e * e2 * hbar_c**2 / me)
mv2 = 2 * E_high * me / mp
stopping = 4 * np.pi * n_e * e2**2 / mv2 * np.log(2 * mv2 / plasmon)
heating = stopping * me / mp
heating_depth = E_perp / heating / 1000

deg = np.degrees
print(f"e^2 = {e2:.5f} eV nm")
print(f"Z1 = {Z1}, Z2 = {Z2}")
print(f"lattice constant (rough input) = {lattice:.3f} nm")
print(f"row spacing d = {d:.4f} nm")
print(f"screening length a = {a:.5f} nm")
print(f"limit energy E' = {E_limit/1e3:.1f} keV")
print(f"high energy E = {E_high/1e6:.1f} MeV")
print(f"kappa at high E = {kap:.4f}")
print(f"psi1 at high E = {psi1(E_high):.5f} rad")
print(f"psi1 at high E = {deg(psi1(E_high)):.3f} deg")
print(f"E psi1^2 at high E = {E_perp:.1f} eV")
print(f"radius for coefficient one = {r_unit:.5f} nm")
print(f"same radius / a = {r_unit/a:.4f}")
print(f"turning point at 0.5 psi1, Newton = {rmin_newton:.5f} nm")
print(f"turning point at 0.5 psi1, formula = {rmin_formula:.5f} nm")
print(f"E_perp out/in, Newton = {f2_out/f2_in:.5f}")
print(f"static F, emission map = {F_high:.4f}")
print(f"static F, incoming scan = {F_incoming:.4f}")
print(f"static F, Newton = {F_newton:.4f}")
print(f"static F, Moliere screening = {F_mol:.4f}")
print(f"static critical angle = {deg(F_high*psi1(E_high)):.3f} deg")
for r, value in zip(ratios, table):
    print(f"E/E' = {r:g}: kappa = {r**-0.5:.3f}, F = {value:.4f}")
print(f"F^2 rise, kappa 0.1 to 0.01 = {log_rise:.4f}")
print(f"ln 10 = {np.log(10):.4f}")
print(f"constant in F^2 log law = {log_constant:.4f}")
print(f"F sqrt(kappa), large kappa = {large_2:.4f}")
print(f"temperature = {T:.0f} K")
print(f"Debye temperature (rough input) = {T_debye:.0f} K")
print(f"1D rms displacement = {u1:.5f} nm")
print(f"thermal half-angle/psi1, static string = {f_thermal:.3f}")
print(f"thermal half-angle/psi1, Monte Carlo = {f_mc:.2f}")
print(f"thermal half-angle, MC = {deg(f_mc*psi1(E_high)):.2f} deg")
print(f"MC yield at 2.5-3 psi1 / random = {chi_far:.3f}")
print(f"low energy E = {E_low/1e3:.0f} keV")
print(f"kappa at low E = {kappa_of(E_low):.3f}")
print(f"psi1 at low E = {deg(psi1(E_low)):.2f} deg")
print(f"static F at low E, map = {F_low:.4f}")
print(f"static F at low E, Newton = {F_low_newton:.4f}")
sine_low = F_low_newton * psi1(E_low)
print(f"static angle at low E, Newton = {deg(np.arcsin(sine_low)):.2f} deg")
print(f"cell radius per row = {r_cell:.4f} nm")
print(f"U at cell radius = {neighbor:.2f} eV")
print(f"relativistic change of psi1 = {100*relativity:.3f} %")
print(f"recoil energy, last deflector = {recoil:.2f} eV")
print(f"outer-electron density = {n_e:.1f} nm^-3")
print(f"plasmon energy of these = {plasmon:.2f} eV")
print(f"loss to outer electrons only, estimate = {stopping:.1f} eV/nm")
print(f"transverse heating by these, upper estimate = {heating:.4f} eV/nm")
print(f"E psi1^2 / initial heating rate = {heating_depth:.1f} um")
print("all good")
```

Printed output:

```
e^2 = 1.43996 eV nm
Z1 = 1, Z2 = 79
lattice constant (rough input) = 0.408 nm
row spacing d = 0.2885 nm
screening length a = 0.01092 nm
limit energy E' = 550.6 keV
high energy E = 2.0 MeV
kappa at high E = 0.5247
psi1 at high E = 0.01986 rad
psi1 at high E = 1.138 deg
E psi1^2 at high E = 788.6 eV
radius for coefficient one = 0.00748 nm
same radius / a = 0.6852
turning point at 0.5 psi1, Newton = 0.02308 nm
turning point at 0.5 psi1, formula = 0.02309 nm
E_perp out/in, Newton = 1.00000
static F, emission map = 1.6707
static F, incoming scan = 1.6707
static F, Newton = 1.6696
static F, Moliere screening = 1.5885
static critical angle = 1.901 deg
E/E' = 0.01: kappa = 10.000, F = 0.6123
E/E' = 0.1: kappa = 3.162, F = 1.0144
E/E' = 1: kappa = 1.000, F = 1.4635
E/E' = 10: kappa = 0.316, F = 1.8161
E/E' = 100: kappa = 0.100, F = 2.1095
F^2 rise, kappa 0.1 to 0.01 = 2.3026
ln 10 = 2.3026
constant in F^2 log law = 1.5981
F sqrt(kappa), large kappa = 1.9984
temperature = 300 K
Debye temperature (rough input) = 170 K
1D rms displacement = 0.00880 nm
thermal half-angle/psi1, static string = 0.856
thermal half-angle/psi1, Monte Carlo = 0.82
thermal half-angle, MC = 0.93 deg
MC yield at 2.5-3 psi1 / random = 1.008
low energy E = 20 keV
kappa at low E = 5.247
psi1 at low E = 11.38 deg
static F at low E, map = 0.8208
static F at low E, Newton = 0.8133
static angle at low E, Newton = 9.29 deg
cell radius per row = 0.1369 nm
U at cell radius = 7.46 eV
relativistic change of psi1 = 0.053 %
recoil energy, last deflector = 1.34 eV
outer-electron density = 647.8 nm^-3
plasmon energy of these = 29.89 eV
loss to outer electrons only, estimate = 38.6 eV/nm
transverse heating by these, upper estimate = 0.0210 eV/nm
E psi1^2 / initial heating rate = 37.5 um
all good
```
